# Zero-Temperature Current Through a Single-Channel Oxide Filament

**Q.** A filament in a switching oxide is a disordered, roughly conical object. Why should one smooth barrier describe its current?

**A.** It need not; the claim is restricted to a filament whose current is controlled by one narrow neck. If the width varies slowly, an electron stays in one transverse standing wave, and the energy of that wave acts as a potential for motion along the axis $x$. The energy is highest where the neck is narrowest, so near that point

$$U(x)=\Phi-\tfrac12 m\omega^2x^2 .$$

Here $m$ is the effective mass and $\omega$ measures the curvature. Energies are counted from the Fermi level at zero bias, so $\Phi$ may have either sign. I assume one such subband with two spin states, independent electrons and no inelastic scattering in the neck.

**Q.** A parabola falls without limit on both sides. Does the transmission even have a definite value?

**A.** Yes, because far from the top there are well-defined incoming and outgoing waves. With $\xi=x\sqrt{m\omega/\hbar}$ and $\varepsilon=(E-\Phi)/\hbar\omega$, the Schrödinger equation divided by $-\hbar\omega/2$ becomes

$$\psi''+(\xi^2+2\varepsilon)\psi=0 .$$

Put $\psi=e^{-i\xi^2/2}g$. Then $\psi''=e^{-i\xi^2/2}(g''-2i\xi g'-ig-\xi^2g)$, and the $\xi^2$ terms cancel:

$$g''-2i\xi g'+(2\varepsilon-i)g=0 .$$

The coefficients are at most linear in $\xi$, so a Fourier-type integral $g=\int_0^\infty F(t)e^{i\xi t}dt$ reduces this to a first-order equation. Two differentiations multiply $F$ by $-t^2$. In the middle term, $i\xi e^{i\xi t}=\partial_te^{i\xi t}$ and one integration by parts gives

$$\xi g'=\int_0^\infty tF\,\partial_te^{i\xi t}dt=-\int_0^\infty (tF)'e^{i\xi t}dt ,$$

provided $tF$ vanishes at both ends. The equation holds if

$$-t^2F+2i(tF)'+(2\varepsilon-i)F=0 .$$

Writing $(tF)'=F+tF'$ and dividing by $2itF$,

$$\frac{F'}{F}=-\frac{it}{2}+\frac{i\varepsilon-\frac12}{t},\qquad F=t^{\,i\varepsilon-1/2}e^{-it^2/4}.$$

At $t=0$, $tF$ vanishes as $t^{1/2}$. At the far end, turn the path to $t=se^{-i\pi/4}$ with $s>0$; then $e^{-it^2/4}=e^{-s^2/4}$, which removes the boundary term and makes the integral converge.

**Q.** That is a solution, but where is the transmission?

**A.** In its behaviour at large $|\xi|$, where two regions of $t$ contribute. Near $t=0$ the factor $e^{-it^2/4}$ is close to one. Rotating the path so that $e^{i\xi t}$ decays gives a gamma function, and the contribution to $\psi$ is

$$\psi_0=e^{-i\xi^2/2}\,\Gamma(\tfrac12+i\varepsilon)\,(-i\xi)^{-1/2-i\varepsilon}.$$

It is present on both sides. The second region is a point of stationary phase, found by completing the square:

$$-\frac{it^2}{4}+i\xi t=i\xi^2-\frac i4(t-2\xi)^2 .$$

The point $t=2\xi$ lies on the integration range for $\xi>0$ and not for $\xi<0$. Using $\int_{-\infty}^{\infty}e^{-iu^2/4}du=\sqrt{4\pi}\,e^{-i\pi/4}$, it adds on the right

$$\psi_1=\sqrt{4\pi}\,e^{-i\pi/4}(2\xi)^{i\varepsilon-1/2}e^{i\xi^2/2}.$$

**Q.** On the left you have one wave, $e^{-i\xi^2/2}$. Its phase gradient is $-\xi>0$, so it moves towards the barrier. A scattering state with nothing leaving on that side looks wrong.

**A.** It is a scattering state run backwards. The wave equation has real coefficients, so $\psi^*$ is also a solution, and conjugation reverses every direction of motion. In $\psi^*$ a wave arrives from the right ($\psi_1^*$), part returns to the right ($\psi_0^*$ at $\xi>0$), and part leaves to the left ($\psi_0^*$ at $\xi<0$).

The flux of each wave is proportional to its squared amplitude times $|\xi|$. The factor $|\xi|$ cancels the $1/|\xi|$ in the squared amplitude, so the ratio of reflected to transmitted flux depends on the phase of $-i\xi$ alone. Write $-i\xi=|\xi|e^{i\theta}$, with $\theta=-\pi/2$ on the right and $+\pi/2$ on the left. Then

$$\left|(-i\xi)^{-1/2-i\varepsilon}\right|^2=\frac{e^{2\theta\varepsilon}}{|\xi|},\qquad \frac RT=\frac{e^{-\pi\varepsilon}}{e^{\pi\varepsilon}}=e^{-2\pi\varepsilon}.$$

The gamma function has dropped out. Flux conservation requires $R+T=1$, hence

$$T(E)=\frac1{1+e^{-\alpha(E-\Phi)}},\qquad \alpha=\frac{2\pi}{\hbar\omega}.$$

The barrier is symmetric, so this also holds for incidence from the left. At the top $T=\tfrac12$, and $1/\alpha$ is the energy scale of the change from reflection to transmission.

I compared this formula with direct numerical integration of the wave equation for $\Phi=0.6$ eV and $\hbar\omega=0.756$ eV, at $E=-0.2$, 0, 0.3, 0.6 and 0.9 eV. The largest difference, relative to the formula, was $3.5\times10^{-5}$.

**Q.** Now you need a current. Fast electrons carry more charge per second, so should the velocity not appear in the energy integral?

**A.** It appears and cancels. Per unit length, the right-moving states in $dk$ number $2\,dk/2\pi$, the 2 being for spin. Each carries charge at the rate $ev$ with $v=dE/(\hbar\,dk)$. Thus

$$2e\,v\,\frac{dk}{2\pi}=\frac{2e}{h}\,dE .$$

A fraction $T(E)$ crosses. Subtracting the stream from the other contact gives

$$I=\frac{2e}{h}\int T(E)\,[f_L(E)-f_R(E)]\,dE .$$

The symbol $e$ is the magnitude of the electron charge. I take $I>0$ when electrons flow from $L$ to $R$; the conventional current points the other way.

**Q.** Where do you put the two Fermi levels? Moving both by the same amount changes their position relative to the barrier.

**A.** That freedom is physical, and it needs a parameter. Hold the barrier top at $\Phi$ and set

$$\mu_L=\beta eV,\qquad \mu_R=-(1-\beta)eV,\qquad 0\le\beta\le1 .$$

Their difference is $eV$. A neck placed symmetrically between similar contacts suggests $\beta=\tfrac12$. I also assume that the shape of the barrier does not change with bias.

At zero temperature each $f$ is a step. For $V>0$, states below $\mu_R$ are filled on both sides and cancel, while those above $\mu_L$ are empty. What remains is

$$I=\frac{2e}{h}\int_{-(1-\beta)eV}^{\beta eV}\frac{dE}{1+e^{-\alpha(E-\Phi)}} .$$

This requires both reservoirs to have states throughout the window.

**Q.** Can that be integrated without an approximation?

**A.** Yes. Multiply numerator and denominator by $e^{\alpha(E-\Phi)}$. The numerator is then $1/\alpha$ times the derivative of the denominator:

$$\frac{e^{\alpha(E-\Phi)}}{1+e^{\alpha(E-\Phi)}}=\frac1\alpha\frac{d}{dE}\ln\!\left[1+e^{\alpha(E-\Phi)}\right].$$

Inserting the two limits gives

$$I=\frac{2e}{h\alpha}\ln\frac{1+e^{\alpha(\beta eV-\Phi)}}{1+e^{-\alpha[\Phi+(1-\beta)eV]}} .$$

For negative $V$, replacing $V$ by $-V$ exchanges the roles of the two factors, so $I(-V;\beta)=-I(V;1-\beta)$. The curve is odd in voltage for $\beta=\tfrac12$; another $\beta$ can make it asymmetric.

**Q.** If the barrier lies below the Fermi level, I expect $I=(2e^2/h)V$. Your logarithm does not look linear.

**A.** The expectation needs a stronger condition. Differentiating the formula gives

$$\frac{dI}{dV}=\frac{2e^2}{h}\left[\beta T(\mu_L)+(1-\beta)T(\mu_R)\right].$$

The slope is $2e^2/h$ when transmission is nearly complete at both edges of the window. The lower edge is the critical one. Everywhere in the window

$$1-T=\frac1{1+e^{\alpha(E-\Phi)}}\le e^{-\alpha(E-\Phi)}\le e^{\alpha[\Phi+(1-\beta)eV]} ,$$

so the shortfall of $I$, relative to $(2e^2/h)V$, is no larger than the last exponential. The linear law therefore holds when

$$-\Phi-(1-\beta)eV\gg1/\alpha .$$

A negative $\Phi$ is not sufficient. At vanishing bias the conductance is

$$G(0)=\frac{2e^2}{h}\,\frac1{1+e^{\alpha\Phi}} ,$$

which is half the quantum when $\Phi=0$.

**Q.** What happens if the bias grows until the barrier top lies inside the window?

**A.** Suppose it lies several $1/\alpha$ from both edges. Then $\ln(1+e^y)\simeq y$ at the upper edge, and the logarithm at the lower edge is negligible:

$$I\simeq\frac{2e}{h}(\beta eV-\Phi).$$

Electrons above the barrier top pass and those below are reflected. As $V$ rises, only the part $\beta eV$ adds transmitted electrons at the upper edge, so the slope is $\beta(2e^2/h)$. This is a second linear regime, with an offset and a smaller slope unless $\beta=1$.

**Q.** And the exponential tunnelling current?

**A.** Let the barrier top lie well above the window, $\alpha(\Phi-\beta eV)\gg1$. With $z=e^{\alpha(E-\Phi)}$, the transmission is $z/(1+z)$, which lies between $z(1-z)$ and $z$. Integrating $z$ gives

$$I_{\rm tun}=\frac{2e}{h\alpha}e^{-\alpha\Phi}\left[e^{\alpha\beta eV}-e^{-\alpha(1-\beta)eV}\right].$$

Since $z$ is largest at the upper edge,

$$1-e^{-\alpha(\Phi-\beta eV)}\le\frac{I}{I_{\rm tun}}\le1 .$$

The second exponential in $I_{\rm tun}$ is smaller than the first by $e^{-\alpha eV}$. It may be dropped when $\alpha eV\gg1$ and $\beta$ is not zero, leaving growth as $e^{\alpha\beta eV}$. For small $V$ the bracket tends to $\alpha eV$, and tunnelling gives an ohmic current $(2e^2/h)e^{-\alpha\Phi}V$. A straight line at low voltage therefore does not rule out a tunnelling gap.

**Q.** The parameter $\alpha$ is hard to picture. Can it be replaced by a thickness?

**A.** For $\Phi>0$, yes. At the Fermi level the barrier ends where $U=0$, so its thickness is

$$t_B=\frac2\omega\sqrt{\frac{2\Phi}m},\qquad \alpha=\frac{2\pi}{\hbar\omega}=\frac{\pi t_B}{\hbar}\sqrt{\frac m{2\Phi}} .$$

Thus $\alpha\Phi\propto t_B\sqrt{m\Phi}$. For $\Phi<0$ there is no barrier at the Fermi level and $t_B$ has no meaning, while $\omega$ and $\alpha$ still do.

**Q.** Give me a filament with numbers.

**A.** To illustrate the formula, take rough parameters for a reduced-TiO2 filament: mass equal to one electron mass, Fermi energy 1 eV above the reservoir band bottom, and $\beta=\tfrac12$. For the high-resistance state choose $\Phi=0.6$ eV and $t_B=0.8$ nm. The thickness relation gives $\alpha=8.311$ eV$^{-1}$, hence $\hbar\omega=2\pi/8.311=0.756$ eV and $\alpha\Phi=4.987$.

At 0.4 V the window runs from $-0.2$ to $+0.2$ eV. The exponents in the closed form are $8.311(0.2-0.6)=-3.324$ and $8.311(-0.2-0.6)=-6.649$. The prefactor is $2e/(h\alpha)=77.481/8.311=9.323$ µA, so

$$I=9.323\,\ln\frac{1+e^{-3.324}}{1+e^{-6.649}}\ \text{µA}\simeq0.318\ \text{µA}.$$

Integrating numerically solved transmissions over the same window gives 0.3175 µA. Summing the currents of individual wave-number states in a long periodic wire, with the transmission formula, gives the same value.

The tunnelling law gives 0.3234 µA, about 2% above the full result. At 0.8 V the comparison is 1.766 against 1.617 µA: the upper edge is nearer the barrier top, and the law is now about 9% too high. From 0.1 to 0.2 V the full current rises from 0.054 to 0.117 µA, slightly more than doubling, so this range is still nearly ohmic.

**Q.** And the low-resistance state?

**A.** Set $\Phi=-0.4$ eV, holding the curvature and hence $\alpha$ fixed. A real change of neck shape would alter both. The zero-bias conductance becomes 74.8 µS, or 13.4 kΩ, against 0.525 µS, or 1.90 MΩ, in the high-resistance state. The resistance ratio is about 142.

At 0.2 V the current is 14.90 µA, while $(2e^2/h)V$ is 15.50 µA. The shortfall is 3.8%, below the bound $e^{8.311(-0.4+0.1)}\simeq8.3\%$. At 0.4 V it is 5.0%, because the lower edge has moved closer to the barrier top.

**Q.** You kept one subband. How wide is the neck, and is the next subband really closed?

**A.** Model the cross-section as a hard-walled circle of radius $r$. The lowest transverse wave is the Bessel function $J_0$ with its first zero $j_0$ at the wall, so

$$\Phi+E_F=\frac{\hbar^2j_0^2}{2mr^2},$$

where $E_F$ is the reservoir Fermi energy. This gives $r=0.37$ nm for the high-resistance state and 0.61 nm for the low. These are atomic dimensions, so the smooth wall is an idealization.

The width does not vary slowly either. Since the transverse energy goes as $1/r^2$, the curvature of the barrier fixes that of the wall, and at the neck

$$r\,\frac{d^2r}{dx^2}=\frac{m\omega^2r^2}{2(\Phi+E_F)} .$$

This should be much less than one. It is 0.32 in the high-resistance state and 2.3 in the low, so the single standing wave is a rough picture in the first and is not justified in the second. The example illustrates the formula; it does not predict the current of such a short neck.

The next subband uses the first zero of $J_1$ and has two orientations. For the same neck profile, its $\omega$ is larger in the ratio of the two zeros. In the high-resistance state its contribution is negligible: a fraction $2.7\times10^{-5}$ of the current at 0.4 V with the parabola, and less with flat leads. In the low-resistance state its bottom is 0.52 eV above the Fermi level, yet treating it as a separate parabolic barrier adds 13% at 0.2 V. Because the neck opens so quickly, this is only a rough estimate. With it the total exceeds the single-channel value $(2e^2/h)V$, so the neglected subband can outweigh the 3.8% shortfall.

**Q.** Devices work at room temperature, and a real barrier flattens into its leads. Do those matter as much?

**A.** At 300 K the high-resistance current at 0.4 V rises by 7.5%, while the low-resistance current at 0.2 V falls by 0.3%. The signs follow from the leading thermal correction to an integral over a Fermi function:

$$\Delta I\simeq\frac{2e}{h}\frac{\pi^2}{6}(k_BT_{\rm K})^2\left[T'(\mu_L)-T'(\mu_R)\right],$$

where $T_{\rm K}$ is the temperature and $T'=dT/dE$. Below the barrier top $T'$ grows with energy; above it $T'$ decreases.

For the shape, I replaced the parabola by a $\mathrm{sech}^2$ barrier with the same top and curvature and with flat leads at the zero-bias band bottom. The high-resistance current becomes 0.81 of the parabolic value at 0.4 V and 0.67 of it near zero bias, which moves the resistance ratio from 142 to about 210. The new barrier is nowhere lower than the parabola, so an electron below the top has more to tunnel through. In the low-resistance state at 0.2 V the change is 0.4%.

The bias also changes the shape. If the voltage falls evenly across the thickness $t_B$, the added slope raises the top of the parabola by $(eV)^2/16\Phi$. Solving the wave equation with this voltage drop gives about 0.29 µA instead of 0.318 µA at 0.4 V, and about 1.1 µA instead of 1.62 µA at 0.8 V.

The finite bands also limit the bias. If each reservoir stays neutral, its band bottom moves with its Fermi level. For $V>0$ the bottom on the left is then at $\beta eV-E_F$, and it reaches the lower edge of the window, $-(1-\beta)eV$, when $eV=E_F$. With $E_F=1$ eV the formula must not be used beyond 1 V, whatever the value of $\beta$.

**Q.** What about the electron's attraction to the metallic ends of the gap?

**A.** If $\Phi$ is an effective barrier, that attraction is already included. If it is a bare barrier, the correction is large. Treat the ends as parallel metal planes a distance $t_B$ apart. An electron midway has image charges of alternating sign at distances $nt_B$ on both sides. With the factor one half for induced charge, its energy is

$$-\frac{e^2}{4\pi\epsilon_0\epsilon_rt_B}\sum_{n=1}^{\infty}\frac{(-1)^{n+1}}n=-\frac{e^2\ln2}{4\pi\epsilon_0\epsilon_rt_B}.$$

For a rough high-frequency permittivity $\epsilon_r=6$ this is $-0.208$ eV. Lowering the whole barrier by that amount at fixed $\alpha$ multiplies the high-resistance current at 0.4 V by 5.2. The attraction is stronger nearer the planes, which also thins the barrier. It diverges at the planes and needs a cutoff; let the potential fall no lower than the reservoir band bottom. For a parabola cut off abruptly at the planes, or a rectangular barrier of the same height, lowering the gap alone by 0.208 eV multiplies the current by about 3 rather than 5.2. The position dependence then adds a further factor of about 2 for the parabola and about 3 for the rectangle. These further factors depend on the cutoff and fall if it is placed much deeper. Plane electrodes are a crude picture of a filament, so these factors only indicate the sensitivity.

**Q.** Then how close is your example to a real TiO2 device?

**A.** It is a model with rough inputs, not a computed electronic structure. A single isotropic band with the chosen mass and Fermi energy holds about $4.5\times10^{21}$ electrons per cm$^3$, or one for every seven titanium atoms, so the reservoirs represent a strongly reduced oxide. Three points deserve caution.

First, the mass is uncertain, since TiO2 has anisotropic bands and its electrons couple strongly to the lattice. With $\Phi$ and $t_B$ fixed, $\alpha\propto\sqrt m$; doubling the mass raises $\alpha\Phi$ from 4.99 to 7.05 and lowers the zero-bias conductance about eightfold. Second, a wider filament has several open subbands, and the single-channel formula then underestimates its current. Third, 0.4 V across 0.8 nm is 5 MV/cm, five times a rough breakdown field of 1 MV/cm. A bulk breakdown field need not apply to so short a gap, but a fixed atomic configuration cannot be taken for granted at this bias.

Heating in the low-resistance example depends on where the electrons lose their energy. The power at 0.2 V is $14.90\times0.2=2.98$ µW. Suppose half of it, $P/2$, flows into each side through a hemisphere of radius $a=5$ nm, into material of thermal conductivity $\kappa=5$ W/(m K), both rough values. The heat flux at distance $s$ is $P/(4\pi s^2)$, so the temperature falls outward at the rate $P/(4\pi\kappa s^2)$. Integrating this from $a$ outward gives

$$\Delta T_{\rm K}=\frac{P}{4\pi\kappa a}\simeq9.5\ \text{K}.$$

The rise grows as $1/a$ if the electrons lose their energy closer to the neck: the same formula gives about 47 K for $a=1$ nm, although a bulk conductivity is doubtful at that scale. Heating is therefore small only if the energy is released over several nanometres.

**Q.** So what may I infer from a measured curve that fits your formula?

**A.** You may infer an effective $\Phi$, $\alpha$ and $\beta$, if one coherent channel is a justified description and the curve bends enough to separate them. A nearly straight curve fixes little more than its slope. In the low-resistance example, measured up to 0.2 V in both directions, an $\alpha$ that is 30% too small still fits to about 0.1% once $\Phi$ is readjusted to $-0.57$ eV. For a barrier that keeps its shape, in the tunnelling regime with $\alpha eV\gg1$, the slope of $\ln I$ against $V$ gives the product $\alpha\beta e$, so $\beta$ needs separate information, such as the reversed-bias curve.

A barrier that changes with bias shifts the fitted values. Take the high-resistance example with the voltage falling evenly across $t_B$. Between 0.4 and 0.8 V the slope is then about 3.3 per volt instead of 4.1. With $\beta=\tfrac12$, a fit to currents at 0.1 V steps from 0.1 to 0.8 V that minimizes relative errors returns $\Phi\simeq0.75$ eV and $\alpha\simeq6.6$ eV$^{-1}$; minimizing absolute errors gives about 0.79 eV and 6.2 eV$^{-1}$. The zero-bias barrier has 0.6 eV and 8.3 eV$^{-1}$. Turning $\alpha$ into a thickness also needs a mass. The fit alone does not identify the atoms that form the gap. The input parameters and the main single-channel results are collected in the numerical output below.

## Table of computed values

```
conductance quantum 2e^2/h = 77.481 uS
input mass = 1.0 m_e, Fermi energy = 1.0 eV, beta = 0.5
input high-resistance barrier = 0.6 eV, thickness = 0.8 nm
input low-resistance barrier = -0.4 eV, same curvature
alpha = 8.311 1/eV, hbar omega = 0.7560 eV
tunnelling exponent alpha*phi = 4.987, from action 4.987
largest relative error of T, formula against wave equation = 3.5e-05
high-resistance I(0.4 V): wave equation 0.3175 uA, state sum 0.3175 uA
low-resistance I(0.2 V): wave equation 14.901 uA
high-resistance neck radius = 0.371 nm
high-resistance zero-bias G = 0.5254 uS, resistance = 1903.31 kohm
low-resistance neck radius = 0.606 nm
low-resistance zero-bias G = 74.7893 uS, resistance = 13.37 kohm
high-resistance V = 0.1 V: I = 0.0540 uA, tunnelling law = 0.0544 uA
high-resistance V = 0.2 V: I = 0.1173 uA, tunnelling law = 0.1184 uA
high-resistance V = 0.4 V: I = 0.3175 uA, tunnelling law = 0.3234 uA
high-resistance V = 0.8 V: I = 1.6171 uA, tunnelling law = 1.7662 uA
low-resistance V = 0.1 V: I = 7.472 uA, linear law = 7.748 uA
low-resistance V = 0.2 V: I = 14.901 uA, linear law = 15.496 uA
low-resistance V = 0.4 V: I = 29.436 uA, linear law = 30.992 uA
high-resistance neglected effects at V = 0.4 V:
  I(300 K)/I(0 K) = 1.0749
  next subband bottom = 3.062 eV, added current / I = 2.69e-05
  flattened (sech^2) barrier current / I = 0.807
low-resistance neglected effects at V = 0.2 V:
  I(300 K)/I(0 K) = 0.9973
  next subband bottom = 0.523 eV, added current / I = 1.32e-01
  flattened (sech^2) barrier current / I = 1.004
image lowering (relative permittivity 6) = 0.208 eV
  high-resistance current factor at 0.4 V if phi is a bare barrier = 5.20
field in gap at 0.4 V = 5.0 MV/cm, rough breakdown = 1.0 MV/cm
low-resistance power at 0.2 V = 2.980 uW
heating inputs: conductivity 5 W/(m K), heated radius 5 nm
temperature rise at that radius = 9.5 K
```
